# Axial and Transverse Thermal Stress in a Long Matched Via: verification in Python

```python
"""
Result under test: a long via, elastically matched to a large matrix, has
axial thermal stress s_z = 2*s_t and von Mises stress |s_t|, where
s_t = -E*e/(2*(1-nu)) is its radial and hoop stress.
More generally s_z/s_t = 1 + mu_via/mu_matrix.
E: Young modulus, nu: Poisson ratio, mu: shear modulus,
e: thermal misfit strain of via relative to matrix, a: via radius.
Tension is positive. Finite-element lengths are in units of a.
Moduli are in GPa; stresses are converted to MPa for printing.
"""
import numpy as np
from scipy import constants
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


def lame(young, poisson):
    lam = young * poisson / ((1 + poisson) * (1 - 2 * poisson))
    return lam, young / (2 * (1 + poisson))


def von_mises(stress):
    """Components are radial, hoop, axial and radial-axial shear."""
    r, t, z, shear = np.moveaxis(np.asarray(stress), -1, 0)
    return np.sqrt(((r-t)**2 + (t-z)**2 + (z-r)**2) / 2 + 3*shear**2)


def finite_elements(r, z, young, poisson, misfit, clamp_top=False):
    """Minimize axisymmetric elastic energy; properties vary with radius.
    The plane z=0 is a symmetry plane. Other outer faces are free unless
    clamp_top fixes axial displacement there."""
    nr, nz = len(r) - 1, len(z) - 1
    i, j = np.meshgrid(np.arange(nr), np.arange(nz), indexing="ij")
    i, j = i.ravel(), j.ravel()
    first = i * (nz + 1) + j
    corners = np.stack([first, first+nz+1, first+nz+2, first+1], axis=1)
    dof = np.stack([2*corners, 2*corners+1], axis=2).reshape(-1, 8)
    dr, dz = np.diff(r)[i], np.diff(z)[j]
    middle = (r[i] + r[i+1]) / 2
    lam, mu = lame(young[i], poisson[i])
    count = nr * nz
    hooke = np.zeros((count, 4, 4))
    hooke[:, :3, :3] = lam[:, None, None]
    for k in range(3):
        hooke[:, k, k] += 2 * mu
    hooke[:, 3, 3] = mu
    free_strain = np.zeros((count, 4))
    free_strain[:, :3] = misfit[i, None]
    sign_r = np.array([-1, 1, 1, -1])
    sign_z = np.array([-1, -1, 1, 1])

    def strain_matrix(s, t):
        shape = (1 + s*sign_r) * (1 + t*sign_z) / 4
        grad_r = sign_r * (1 + t*sign_z) / (2 * dr[:, None])
        grad_z = sign_z * (1 + s*sign_r) / (2 * dz[:, None])
        radius = middle + s * dr / 2
        b = np.zeros((count, 4, 8))
        b[:, 0, 0::2] = grad_r
        b[:, 1, 0::2] = shape / radius[:, None]
        b[:, 2, 1::2] = grad_z
        b[:, 3, 0::2] = grad_z
        b[:, 3, 1::2] = grad_r
        return b, radius * dr * dz / 4

    stiffness = np.zeros((count, 8, 8))
    load = np.zeros((count, 8))
    gauss = 1 / np.sqrt(3)
    for s in (-gauss, gauss):
        for t in (-gauss, gauss):
            b, weight = strain_matrix(s, t)
            bt_hooke = np.matmul(b.transpose(0, 2, 1), hooke)
            stiffness += np.matmul(bt_hooke, b) * weight[:, None, None]
            load += np.einsum("nij,nj->ni", bt_hooke,
                              free_strain) * weight[:, None]
    size = 2 * (nr + 1) * (nz + 1)
    rows = np.repeat(dof, 8, axis=1).ravel()
    cols = np.tile(dof, (1, 8)).ravel()
    matrix = coo_matrix((stiffness.ravel(), (rows, cols)),
                        shape=(size, size)).tocsr()
    force = np.zeros(size)
    np.add.at(force, dof.ravel(), load.ravel())
    nodes = np.arange((nr+1)*(nz+1)).reshape(nr+1, nz+1)
    fixed = [2*nodes[0], 2*nodes[:, 0]+1]
    if clamp_top:
        fixed.append(2*nodes[:, -1]+1)
    free = np.setdiff1d(np.arange(size), np.concatenate(fixed))
    displacement = np.zeros(size)
    displacement[free] = spsolve(matrix[free][:, free].tocsc(), force[free])
    b, _ = strain_matrix(0, 0)
    strain = np.einsum("nij,nj->ni", b, displacement[dof])
    stress = np.einsum("nij,nj->ni", hooke, strain - free_strain)
    return stress.reshape(nr, nz, 4), displacement[2*nodes]


def long_via(young, poisson, matrix_shear, misfit):
    """Closed solution: wall strain, transverse stress, axial stress."""
    lam, mu = lame(young, poisson)
    bulk3 = 3*lam + 2*mu
    wall_strain = bulk3 * misfit / (2*(lam + mu + matrix_shear))
    transverse = -2 * matrix_shear * wall_strain
    axial = 2 * lam * wall_strain - bulk3 * misfit
    return wall_strain, transverse, axial


# Round model parameters
E, nu = 130.0, 0.30
mismatch, temperature_change = 14e-6, -100.0
reference_temperature = 398.0
radius_nm, wafer_nm = 2500.0, 50000.0
e = mismatch * temperature_change
s_t = -E * e / (2 * (1-nu))
s_z = -E * e / (1-nu)
wall_strain = (1+nu) * e / (2*(1-nu))
vm = float(von_mises([s_t, s_t, s_z, 0]))

# Long matched via from elastic energy
r = np.r_[np.linspace(0, 1, 13), np.geomspace(1, 60, 101)[1:]]
centres = (r[1:] + r[:-1]) / 2
inside = centres < 1
unit_z = np.array([0.0, 1.0])
matched, motion = finite_elements(
    r, unit_z, np.full(len(centres), E), np.full(len(centres), nu),
    np.where(inside, e, 0.0), clamp_top=True)
core = matched[0, 0]
assert np.allclose(core[:3], [s_t, s_t, s_z], rtol=0.005)
assert abs(von_mises(core) / abs(s_t) - 1) < 0.005
assert abs(motion[12, 0] / wall_strain - 1) < 0.005
outer = (centres > 1) & (centres < 5)
decay = s_t / centres[outer]**2
expected = np.stack([decay, -decay, 0*decay], axis=1)
assert np.max(abs(matched[outer, 0, :3] - expected)) < 0.01*abs(s_t)
first_outer = np.flatnonzero(outer)[0]
wall_vm_fe = von_mises(matched[first_outer, 0]) * centres[first_outer]**2
assert abs(wall_vm_fe / (np.sqrt(3)*abs(s_t)) - 1) < 0.01

# Finite matched matrix: uniform axial stretch removes the net axial force
r_small = np.r_[np.linspace(0, 1, 13), np.linspace(1, 2, 41)[1:]]
c_small = (r_small[1:] + r_small[:-1]) / 2
small, _ = finite_elements(
    r_small, unit_z, np.full(len(c_small), E), np.full(len(c_small), nu),
    np.where(c_small < 1, e, 0.0), clamp_top=True)
mean_axial = np.average(small[:, 0, 2], weights=np.diff(r_small**2))
small_core = small[0, 0, :3].copy()
small_core[2] -= mean_axial
assert np.allclose(small_core, np.array([s_t, s_t, s_z])*(1-1/4),
                   rtol=0.005)

# Strong mismatch, and unequal Poisson ratios at equal shear modulus
trial_ratios = []
for ev, nv, em, nm in [(60, .40, 180, .20), (140, .40, 120, .20)]:
    trial, _ = finite_elements(
        r, unit_z, np.where(inside, ev, em), np.where(inside, nv, nm),
        np.where(inside, e, 0.0), clamp_top=True)
    mu_v, mu_m = lame(ev, nv)[1], lame(em, nm)[1]
    _, trial_t, trial_z = long_via(ev, nv, mu_m, e)
    assert np.allclose(trial[0, 0, :3], [trial_t, trial_t, trial_z],
                       rtol=0.005)
    ratio = trial[0, 0, 2] / trial[0, 0, 0]
    assert abs(ratio - (1 + mu_v/mu_m)) < 0.01
    assert abs(von_mises(trial[0, 0])/abs(trial[0, 0, 0])
               - mu_v/mu_m) < 0.01
    trial_ratios.append(ratio)

# Wafer with free faces; doubling its thickness must approach the long limit
rw = np.r_[np.linspace(0, 1, 11), np.geomspace(1, 40, 41)[1:]]
cw = (rw[1:] + rw[:-1]) / 2


def wafer(half_thickness):
    depth = np.r_[np.linspace(0, 2, 21),
                  np.linspace(2, half_thickness, 33)[1:]]
    z = half_thickness - depth[::-1]
    stress, _ = finite_elements(
        rw, z, np.full(len(cw), E), np.full(len(cw), nu),
        np.where(cw < 1, e, 0.0))
    return half_thickness - (z[1:] + z[:-1])/2, stress[0]


half_thickness = wafer_nm / (2*radius_nm)
depth, wafer_stress = wafer(half_thickness)
_, thick_stress = wafer(2*half_thickness)
mid = wafer_stress[0]
mid_error = abs(von_mises(mid)/vm - 1)
thick_error = abs(von_mises(thick_stress[0])/vm - 1)
assert mid_error < 0.12
assert thick_error < 0.5*mid_error
surface_first = depth[::-1]
axial_first = wafer_stress[::-1, 2]
reached = axial_first >= 0.9*s_z
assert np.any(reached)
depth_90 = surface_first[np.argmax(reached)] * radius_nm
near_surface = wafer_stress[-1]
assert abs(near_surface[2]) < 0.1*abs(s_z)

# Rough values: isotropic copper via along a cube axis of cubic silicon.
# Grain texture in real copper can move the axial ratio to either side of 2.
cu_E, cu_nu = 120.0, 0.34
c11, c12, c44 = 166.0, 64.0, 80.0
angles = np.arange(720) * 2*np.pi/720
compliance = []
for angle in angles:
    n = np.array([np.cos(angle), np.sin(angle)])
    acoustic = np.array([
        [c11*n[0]**2+c44*n[1]**2, (c12+c44)*n[0]*n[1]],
        [(c12+c44)*n[0]*n[1], c44*n[0]**2+c11*n[1]**2]])
    compliance.append(n @ np.linalg.solve(acoustic, n))
si_shear = 1/np.mean(compliance) - (c11+c12)/2

# Independent exterior solution from decaying characteristic waves
roots = np.roots([c11*c44, 0, c11**2+c44**2-(c12+c44)**2, 0, c11*c44])
roots = roots[roots.imag > 0]
assert len(roots) == 2
modes = np.array([[-p*(c12+c44), c11+p*p*c44] for p in roots]).T
tractions = np.array([
    [c44*modes[1, k]+p*c44*modes[0, k],
     c12*modes[0, k]+p*c11*modes[1, k]]
    for k, p in enumerate(roots)]).T
wall = tractions @ np.linalg.solve(modes, np.array([1, 1j]))
assert np.allclose(wall, 2j*si_shear*np.array([1, 1j]), rtol=1e-7)
cu_shear = lame(cu_E, cu_nu)[1]
_, real_t, real_z = long_via(cu_E, cu_nu, si_shear, e)
real_vm = float(von_mises([real_t, real_t, real_z, 0]))

# Thin oxide liner, with rough typical values
liner_nm, liner_E, liner_nu = 200.0, 70.0, 0.17
liner_alpha, silicon_alpha = 0.5e-6, 2.6e-6
edge = 1 + liner_nm/radius_nm
rl = np.r_[np.linspace(0, 1, 13), np.linspace(1, edge, 7)[1:],
           np.geomspace(edge, 60, 101)[1:]]
cl = (rl[1:] + rl[:-1]) / 2
oxide = (cl > 1) & (cl < edge)
liner_e = (liner_alpha-silicon_alpha)*temperature_change
lined, _ = finite_elements(
    rl, unit_z, np.where(oxide, liner_E, E),
    np.where(oxide, liner_nu, nu),
    np.where(cl < 1, e, np.where(oxide, liner_e, 0.0)), clamp_top=True)
lined_core = lined[0, 0]

# Neighbours, changing expansion, and yield margin
pitch_nm = 20000.0
area_fraction = np.pi*radius_nm**2/pitch_nm**2
cold_mismatch = 16.5e-6 - 2.6e-6
hot_mismatch = 17.6e-6 - 3.2e-6
expansion_shift = (cold_mismatch+hot_mismatch)/(2*mismatch) - 1
yield_MPa = 200.0
yield_cooling = yield_MPa/(vm*1000)*abs(temperature_change)

to_ev = 1e9*constants.angstrom**3/constants.elementary_charge
print(f"Young modulus, matched model: {E:.0f} GPa")
print(f"Poisson ratio, matched model: {nu:.2f}")
print(f"Expansion mismatch: {mismatch*1e6:.1f} ppm/K")
print(f"Stress-free temperature: {reference_temperature:.0f} K")
print(f"Temperature change: {temperature_change:.0f} K")
print(f"Final temperature: {reference_temperature+temperature_change:.0f} K")
print(f"Via radius: {radius_nm:.0f} nm")
print(f"Misfit strain: {e:.6f} (dimensionless)")
print(f"Wall strain A: {wall_strain:.6f} (dimensionless)")
print(f"Wall displacement: {wall_strain*radius_nm:.3f} nm")
print(f"Transverse stress: {s_t*1000:.1f} MPa")
print(f"Axial stress: {s_z*1000:.1f} MPa")
print(f"Via von Mises stress: {vm*1000:.1f} MPa")
print(f"Transverse stress: {s_t*to_ev:.6f} eV/angstrom^3")
print(f"Axial stress: {s_z*to_ev:.6f} eV/angstrom^3")
print(f"Via von Mises stress: {vm*to_ev:.6f} eV/angstrom^3")
print(f"FE transverse stress: {core[0]*1000:.2f} MPa")
print(f"FE axial stress: {core[2]*1000:.2f} MPa")
print(f"FE via von Mises: {von_mises(core)*1000:.2f} MPa")
print(f"Matrix wall von Mises: {np.sqrt(3)*abs(s_t)*1000:.1f} MPa")
print(f"FE ratio, strong mismatch: {trial_ratios[0]:.4f}")
print(f"FE ratio, equal shear only: {trial_ratios[1]:.4f}")
print(f"FE b=2a transverse stress: {small_core[0]*1000:.2f} MPa")
print(f"FE b=2a axial stress: {small_core[2]*1000:.2f} MPa")
print(f"Rough copper Young modulus: {cu_E:.0f} GPa")
print(f"Rough copper Poisson ratio: {cu_nu:.2f}")
print(f"Rough silicon C11, C12, C44: {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"Copper shear modulus: {cu_shear:.2f} GPa")
print(f"Effective silicon wall shear: {si_shear:.2f} GPa")
print(f"Copper/silicon transverse stress: {real_t*1000:.1f} MPa")
print(f"Copper/silicon axial stress: {real_z*1000:.1f} MPa")
print(f"Copper/silicon von Mises: {real_vm*1000:.1f} MPa")
print(f"Copper/silicon axial ratio: {real_z/real_t:.3f}")
print(f"Wafer thickness: {wafer_nm:.0f} nm")
print(f"Wafer mid-depth transverse: {mid[0]*1000:.1f} MPa")
print(f"Wafer mid-depth axial: {mid[2]*1000:.1f} MPa")
print(f"Wafer mid-depth von Mises: {von_mises(mid)*1000:.1f} MPa")
print(f"Mid-depth von Mises error: {100*mid_error:.2f} %")
print(f"Same error, double thickness: {100*thick_error:.2f} %")
print(f"First sampled depth with at least 90% long axial stress: {depth_90:.0f} nm")
print(f"Near-face sample depth: {depth[-1]*radius_nm:.0f} nm")
print(f"Near-face transverse stress: {near_surface[0]*1000:.1f} MPa")
print(f"Near-face axial stress: {near_surface[2]*1000:.1f} MPa")
print(f"Oxide liner thickness: {liner_nm:.0f} nm")
print(f"Rough liner E: {liner_E:.0f} GPa; nu: {liner_nu:.2f}")
print(f"Rough liner expansion: {liner_alpha*1e6:.1f} ppm/K")
print(f"Lined via transverse stress: {lined_core[0]*1000:.1f} MPa")
print(f"Lined via axial stress: {lined_core[2]*1000:.1f} MPa")
print(f"Lined via von Mises: {von_mises(lined_core)*1000:.1f} MPa")
print(f"Via pitch: {pitch_nm:.0f} nm")
print(f"Stress reduction, array filling a free-edged wafer: {100*area_fraction:.2f} %")
print(f"Rough cold mismatch: {cold_mismatch*1e6:.1f} ppm/K")
print(f"Rough hot mismatch: {hot_mismatch*1e6:.1f} ppm/K")
print(f"Mean-expansion stress shift: {100*expansion_shift:.2f} %")
print(f"Rough copper yield stress: {yield_MPa:.0f} MPa")
print(f"Cooling to yield, long matched section only: {yield_cooling:.0f} K")
print("tests ok")
```

Output:

```
Young modulus, matched model: 130 GPa
Poisson ratio, matched model: 0.30
Expansion mismatch: 14.0 ppm/K
Stress-free temperature: 398 K
Temperature change: -100 K
Final temperature: 298 K
Via radius: 2500 nm
Misfit strain: -0.001400 (dimensionless)
Wall strain A: -0.001300 (dimensionless)
Wall displacement: -3.250 nm
Transverse stress: 130.0 MPa
Axial stress: 260.0 MPa
Via von Mises stress: 130.0 MPa
Transverse stress: 0.000811 eV/angstrom^3
Axial stress: 0.001623 eV/angstrom^3
Via von Mises stress: 0.000811 eV/angstrom^3
FE transverse stress: 130.01 MPa
FE axial stress: 260.01 MPa
FE via von Mises: 130.00 MPa
Matrix wall von Mises: 225.2 MPa
FE ratio, strong mismatch: 1.2857
FE ratio, equal shear only: 2.0001
FE b=2a transverse stress: 97.51 MPa
FE b=2a axial stress: 195.00 MPa
Rough copper Young modulus: 120 GPa
Rough copper Poisson ratio: 0.34
Rough silicon C11, C12, C44: 166, 64, 80 GPa
Copper shear modulus: 44.78 GPa
Effective silicon wall shear: 63.30 GPa
Copper/silicon transverse stress: 163.5 MPa
Copper/silicon axial stress: 279.2 MPa
Copper/silicon von Mises: 115.7 MPa
Copper/silicon axial ratio: 1.707
Wafer thickness: 50000 nm
Wafer mid-depth transverse: 131.0 MPa
Wafer mid-depth axial: 253.5 MPa
Wafer mid-depth von Mises: 122.5 MPa
Mid-depth von Mises error: 5.76 %
Same error, double thickness: 1.49 %
First sampled depth with at least 90% long axial stress: 9688 nm
Near-face sample depth: 125 nm
Near-face transverse stress: -60.9 MPa
Near-face axial stress: -0.2 MPa
Oxide liner thickness: 200 nm
Rough liner E: 70 GPa; nu: 0.17
Rough liner expansion: 0.5 ppm/K
Lined via transverse stress: 122.8 MPa
Lined via axial stress: 255.7 MPa
Lined via von Mises: 132.9 MPa
Via pitch: 20000 nm
Stress reduction, array filling a free-edged wafer: 4.91 %
Rough cold mismatch: 13.9 ppm/K
Rough hot mismatch: 14.4 ppm/K
Mean-expansion stress shift: 1.07 %
Rough copper yield stress: 200 MPa
Cooling to yield, long matched section only: 154 K
tests ok
```
